# Deposition from linear shear flow onto a perfectly absorbing wall: a numerical check

```python
"""
Result under test: Leveque law for a perfectly absorbing wall in linear shear.
    J(x) = c0 * (shear * D**2 / x)**(1/3) / (9**(1/3) * Gamma(4/3))
J      flux into the wall, positive towards the wall
c0     inlet concentration; D diffusivity; shear = du/dy at the wall
x, y   distance along the absorbing wall and height above it
delta  = (9 D x / shear)**(1/3), thickness scale of the depleted layer
Independent roads: symbolic substitution, a finite-volume march in x, a
two-dimensional solution with streamwise diffusion, and quadrature.
"""
import numpy as np
import sympy as sp
import scipy.sparse as sparse
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.sparse.linalg import spsolve
from scipy.special import gamma, gammainc

PREFACTOR = 1 / (9 ** (1 / 3) * gamma(4 / 3))


def leveque_velocity(x, shear, diffusivity):
    """Flux divided by inlet concentration."""
    return PREFACTOR * (shear * diffusivity ** 2 / x) ** (1 / 3)


def layer_thickness(x, shear, diffusivity):
    return (9 * diffusivity * x / shear) ** (1 / 3)


def march(x, height, cells, speed, conduct, start, wall_velocity=np.inf):
    """Solve speed*c_x = (conduct*c_y)_y by finite volumes in y and an
    L-stable second-order Runge-Kutta march in x; closed ceiling.
    Returns wall flux at every x, cell centres and the last profile."""
    dy = height / cells
    centres = dy * (np.arange(cells) + 0.5)
    link = conduct(dy * np.arange(1, cells)) / dy
    wall_link = 1 / (0.5 * dy / conduct(0.0) + 1 / wall_velocity)
    capacity = speed(centres) * dy
    diagonal = np.zeros(cells)
    diagonal[:-1] += link
    diagonal[1:] += link
    diagonal[0] += wall_link

    def outflow(c):
        out = diagonal * c
        out[:-1] -= link * c[1:]
        out[1:] -= link * c[:-1]
        return out

    w = 1 - 1 / np.sqrt(2)
    c = start(centres)
    flux = np.empty(len(x))
    previous = 0.0
    for i, position in enumerate(x):
        h = position - previous
        bands = np.zeros((3, cells))
        bands[0, 1:] = -w * h * link
        bands[1] = capacity + w * h * diagonal
        bands[2, :-1] = -w * h * link
        k1 = solve_banded((1, 1), bands, -outflow(c))
        k2 = solve_banded((1, 1), bands, -outflow(c + (1 - w) * h * k1))
        c = c + h * ((1 - w) * k1 + w * k2)
        flux[i] = wall_link * c[0]
        previous = position
    return flux, centres, c


def uniform(y):
    return 1.0 + 0.0 * y


# ---- The similarity profile satisfies the differential equation ----
X, Y, G, DD, S = sp.symbols("x y shear D s", positive=True)
eta = Y / (9 * DD * X / G) ** sp.Rational(1, 3)
profile = sp.Integral(sp.exp(-S ** 3), (S, 0, eta)) / sp.gamma(sp.Rational(4, 3))
convection = G * Y * sp.diff(profile, X)
diffusion = DD * sp.diff(profile, Y, 2)
for values in ((1.3, 0.8, 2.1, 0.6), (0.4, 0.5, 1.0, 1.7)):
    point = dict(zip((X, Y, G, DD), values))
    left = float(convection.subs(point).evalf())
    right = float(diffusion.subs(point).evalf())
    assert abs(left) > 1e-3 and abs(left - right) < 1e-11

norm = quad(lambda s: np.exp(-s ** 3), 0, np.inf)[0]
assert abs(norm - gamma(4 / 3)) < 1e-8

# ---- March without similarity: prefactor, scaling and profile ----
x_test = np.geomspace(1e-4, 3.0, 500)
far = x_test > 0.1
worst_flux = 0.0
worst_profile = 0.0
for shear_t, diff_t in ((1.0, 1.0), (3.0, 0.7)):
    flux, yc, c_end = march(x_test, 12.0, 1500, lambda y: shear_t * y,
                            lambda y: diff_t + 0.0 * y, uniform)
    error = flux[far] / leveque_velocity(x_test[far], shear_t, diff_t) - 1
    worst_flux = max(worst_flux, np.max(np.abs(error)))
    eta_end = yc / layer_thickness(x_test[-1], shear_t, diff_t)
    gap = np.max(np.abs(c_end - gammainc(1 / 3, eta_end ** 3)))
    worst_profile = max(worst_profile, gap)
assert worst_flux < 3e-3      # second-order grid and step errors
assert worst_profile < 2e-3

# ---- The exponent is set by how the speed rises from the wall ----
slopes = {}
for power in (0, 1, 2):
    flux, _, _ = march(x_test, 12.0, 1500, lambda y: y ** power,
                       uniform, uniform)
    slopes[power] = np.polyfit(np.log(x_test[far]), np.log(flux[far]), 1)[0]
    assert abs(slopes[power] + 1 / (power + 2)) < 3e-3

# ---- A finite wall reaction velocity removes the divergence ----
k_test = 0.1
flux, _, _ = march(x_test, 12.0, 1500, lambda y: y, uniform, uniform, k_test)
edge_cap = flux[0] / k_test
assert abs(edge_cap - 1) < 0.03

# ---- Example inputs: rough values, GaAs from trimethylgallium in H2 ----
pressure_torr = 760.0
T_wall, T_ceiling = 900.0, 300.0        # K
height, mean_speed = 2.0, 100.0         # cm, cm/s
D = 2.5                                 # cm2/s at wall temperature
mole_fraction = 1e-4
length = 5.0                            # cm
lattice_nm = 0.565
shear = 6 * mean_speed / height         # 1/s, parabolic profile
pressure = pressure_torr * const.torr   # Pa
c0 = mole_fraction * pressure / (const.k * T_wall) * 1e-6   # 1/cm3
volume_per_ga = (lattice_nm * 1e-7) ** 3 / 4                # cm3
to_um_per_h = volume_per_ga * 1e4 * 3600
delta_L = layer_thickness(length, shear, D)
v_L = leveque_velocity(length, shear, D)
flux_L = c0 * v_L
mean_flux = quad(lambda x: c0 * leveque_velocity(x, shear, D), 0, length)[0] / length
assert abs(mean_flux / (1.5 * flux_L) - 1) < 1e-5

# Total deposition must equal the convective flow missing at x = length.
missing = quad(lambda y: shear * y * (1 - gammainc(1 / 3, (y / delta_L) ** 3)),
               0, 6 * delta_L)[0] * c0
assert abs(missing / (mean_flux * length) - 1) < 1e-5
consumed = mean_flux * length / (c0 * mean_speed * height)
transit_ms = 1e3 * length / (shear * delta_L)

# ---- Finite channel, cold gas, thermal diffusion, finite sticking ----
x_ch = np.geomspace(1e-4, length, 500)
law = leveque_velocity(x_ch, shear, D)


def parabola(y):
    return shear * y * (1 - y / height)


def relative_T(y):
    return 1 + (T_ceiling / T_wall - 1) * y / height


def channel_ratio(soret=None, wall_velocity=np.inf):
    """Wall flux over the Leveque law. With soret given, temperature falls
    linearly to the ceiling, density goes as 1/T and D as T**1.75.
    The velocity profile stays the same parabola: the lower wall shear
    caused by viscosity rising with temperature is left out.
    The marched variable is then mole fraction times T**soret, which
    turns ordinary plus thermal diffusion into one gradient."""
    if soret is None:
        result = march(x_ch, height, 1000, parabola, lambda y: D + 0.0 * y,
                       uniform, wall_velocity)
    else:
        result = march(x_ch, height, 1000,
                       lambda y: parabola(y) * relative_T(y) ** (-1 - soret),
                       lambda y: D * relative_T(y) ** (0.75 - soret),
                       lambda y: relative_T(y) ** soret, wall_velocity)
    return result[0] / law


def at(x, ratio):
    return np.interp(x, x_ch, ratio)


soret_factor = 1.0
ratio_parabola = channel_ratio()
ratio_cold = channel_ratio(soret=0.0)
ratio_soret = channel_ratio(soret=soret_factor)
assert abs(at(0.1, ratio_parabola) - 1) < 0.03   # thin layer: law recovered

sticking = 0.01
mass = 114.8 * const.atomic_mass
thermal_speed = 100 * np.sqrt(8 * const.k * T_wall / (np.pi * mass))  # cm/s
k_wall = sticking * thermal_speed / 4 / (1 - sticking / 2)
ratio_sticking = channel_ratio(wall_velocity=k_wall) / ratio_parabola

# ---- Streamwise diffusion: two-dimensional solution ----
# Lengths are in units of sqrt(D/shear): Y c_X = c_XX + c_YY.
edge_length = np.sqrt(D / shear)
L_scaled = length / edge_length
stretch = 0.5
t_down = np.arcsinh(80 / stretch)
t_up = np.arcsinh(12 / stretch)
down = stretch * np.sinh(np.linspace(0, t_down, 201))
up = -stretch * np.sinh(np.linspace(t_up, 0, 135))
xf = np.concatenate([up[:-1], down])
yf = stretch * np.sinh(np.linspace(0, np.arcsinh(25 / stretch), 131))
xc, yc = (xf[1:] + xf[:-1]) / 2, (yf[1:] + yf[:-1]) / 2
dx, dy = np.diff(xf), np.diff(yf)
nx, ny = len(xc), len(yc)
face_value = np.zeros((nx + 1, nx))
face_slope = np.zeros((nx + 1, nx))
for i in range(1, nx):
    gap = xc[i] - xc[i - 1]
    weight = (xf[i] - xc[i - 1]) / gap
    face_value[i, i - 1], face_value[i, i] = 1 - weight, weight
    face_slope[i, i - 1], face_slope[i, i] = -1 / gap, 1 / gap
inlet_gap = xc[0] - xf[0]
face_slope[0, 0] = 1 / inlet_gap
face_value[nx, nx - 1] = 1.0
net_value = sparse.csr_matrix(np.diff(face_value, axis=0))
net_slope = sparse.csr_matrix(np.diff(face_slope, axis=0))
link_y = 1 / np.diff(yc)
diag_y = np.zeros(ny)
diag_y[:-1] += link_y
diag_y[1:] += link_y
vertical = sparse.diags([-link_y, diag_y, -link_y], [-1, 0, 1])
wall_cell = np.zeros(ny)
wall_cell[0] = 1 / yc[0]
matrix = (sparse.kron(net_value, sparse.diags(yc * dy))
          - sparse.kron(net_slope, sparse.diags(dy))
          + sparse.kron(sparse.diags(dx), vertical)
          + sparse.kron(sparse.diags(dx * (xc > 0)), sparse.diags(wall_cell)))
source = np.zeros(nx * ny)
source[:ny] = yc * dy + dy / inlet_gap
field = spsolve(matrix.tocsc(), source).reshape(nx, ny)
absorbing = xc > 0
x2 = xc[absorbing]
flux2 = field[absorbing, 0] / yc[0]
ratio2 = flux2 / leveque_velocity(x2, 1.0, 1.0)
downstream = (x2 > 20) & (x2 < L_scaled)
assert np.max(np.abs(ratio2[downstream] - 1)) < 0.03
deposited = np.concatenate([[0], np.cumsum(flux2 * dx[absorbing])])
total2 = np.interp(L_scaled, down, deposited)
total_ratio = total2 / (1.5 * leveque_velocity(L_scaled, 1.0, 1.0) * L_scaled)

# ---- Flow regime, with rough hydrogen viscosity ----
viscosity_wall = 1.9e-5                 # Pa s at wall temperature
T_mean = (T_wall + T_ceiling) / 2
viscosity = viscosity_wall * (T_mean / T_wall) ** 0.7
density = pressure * 2.016e-3 / (const.R * T_mean)
nu = viscosity / density * 1e4          # cm2/s
reynolds = mean_speed * height / nu
grashof = 100 * const.g * (T_wall - T_ceiling) / T_mean * height ** 3 / nu ** 2
rayleigh = 0.7 * grashof                # Prandtl number roughly 0.7
assert rayleigh < 1708                  # onset of rolls; properties at T_mean (at T_ceiling Ra is near 9500)

# ---- Printed numbers ----
print(f"Gamma(4/3) = {gamma(4/3):.5f}")
print(f"prefactor 1/(9^(1/3) Gamma(4/3)) = {PREFACTOR:.5f}")
print(f"march vs law, largest flux error = {100*worst_flux:.3f} %")
print(f"march vs law, largest profile gap = {worst_profile:.1e} of c0")
for power in slopes:
    print(f"exponent of J for u ~ y^{power} = {slopes[power]:.4f}")
print(f"finite k: flux/(k c0) near the edge = {edge_cap:.3f}")
print(f"pressure = {pressure_torr:.0f} Torr")
print(f"wall, ceiling temperature = {T_wall:.0f}, {T_ceiling:.0f} K")
print(f"height = {height:.1f} cm, mean speed = {mean_speed:.0f} cm/s")
print(f"D = {D:.1f} cm2/s, mole fraction = {mole_fraction:.0e}")
print(f"GaAs lattice constant = {lattice_nm:.3f} nm")
print(f"volume per Ga atom = {volume_per_ga:.3e} cm3")
print(f"shear rate = {shear:.0f} 1/s")
print(f"inlet concentration c0 = {c0:.3e} 1/cm3")
print(f"J/c0 at {length:.0f} cm = {v_L:.3f} cm/s")
print(f"J at {length:.0f} cm = {flux_L:.3e} 1/(cm2 s)")
for x in (0.5, 1.0, 2.0, length):
    rate = c0 * leveque_velocity(x, shear, D) * to_um_per_h
    thick = layer_thickness(x, shear, D)
    print(f"x = {x:.1f} cm: delta = {thick:.3f} cm, growth = {rate:.2f} um/h")
print(f"mean growth over 0-{length:.0f} cm = {mean_flux*to_um_per_h:.2f} um/h")
print(f"precursor consumed over {length:.0f} cm = {100*consumed:.1f} %")
print(f"transit time at height delta in unbounded linear shear = {transit_ms:.1f} ms")
print("Changes of local flux relative to the law:")
for x in (1.0, length):
    print(f"parabola + ceiling, x={x:.0f} cm: {100*(at(x, ratio_parabola)-1):+.1f} %")
    print(f"also cold ceiling, x={x:.0f} cm: {100*(at(x, ratio_cold)-1):+.1f} %")
    print(f"also thermal diffusion, x={x:.0f} cm: {100*(at(x, ratio_soret)-1):+.1f} %")
print(f"thermal diffusion factor used = {soret_factor:.1f}")
print(f"wall velocity k at sticking {sticking:.2f} = {k_wall:.0f} cm/s")
for x in (1.0, length):
    print(f"finite sticking vs perfect absorption in the same channel, x={x:.0f} cm: {100*(at(x, ratio_sticking)-1):+.1f} %")
print(f"edge length sqrt(D/shear) = {edge_length:.4f} cm")
for multiple in (0.1, 1.0, 10.0, L_scaled):
    change = 100 * (np.interp(multiple, x2, ratio2) - 1)
    print(f"streamwise diffusion, x={multiple*edge_length:.3f} cm: {change:+.1f} %")
print(f"streamwise diffusion, total to {length:.0f} cm: {100*(total_ratio-1):+.1f} %")
print(f"mean-temperature Reynolds number = {reynolds:.0f}")
print(f"mean-temperature Rayleigh number = {rayleigh:.0f}")
print(f"Gr/Re^2 = {grashof/reynolds**2:.2f}")
print("ALL CHECKS PASSED")
```

Printed output (for streamwise diffusion at x = 0.009 cm the grid is too coarse so close to the edge: the converged change is about +25 %, not the +29.1 % printed; at x = 0.091 cm it is about +0.8 %, not +1.0 %):

```
Gamma(4/3) = 0.89298
prefactor 1/(9^(1/3) Gamma(4/3)) = 0.53837
march vs law, largest flux error = 0.001 %
march vs law, largest profile gap = 2.0e-06 of c0
exponent of J for u ~ y^0 = -0.5000
exponent of J for u ~ y^1 = -0.3333
exponent of J for u ~ y^2 = -0.2500
finite k: flux/(k c0) near the edge = 0.992
pressure = 760 Torr
wall, ceiling temperature = 900, 300 K
height = 2.0 cm, mean speed = 100 cm/s
D = 2.5 cm2/s, mole fraction = 1e-04
GaAs lattice constant = 0.565 nm
volume per Ga atom = 4.509e-23 cm3
shear rate = 300 1/s
inlet concentration c0 = 8.154e+14 1/cm3
J/c0 at 5 cm = 3.882 cm/s
J at 5 cm = 3.166e+15 1/(cm2 s)
x = 0.5 cm: delta = 0.335 cm, growth = 11.07 um/h
x = 1.0 cm: delta = 0.422 cm, growth = 8.79 um/h
x = 2.0 cm: delta = 0.531 cm, growth = 6.97 um/h
x = 5.0 cm: delta = 0.721 cm, growth = 5.14 um/h
mean growth over 0-5 cm = 7.71 um/h
precursor consumed over 5 cm = 14.6 %
transit time at height delta in unbounded linear shear = 23.1 ms
Changes of local flux relative to the law:
parabola + ceiling, x=1 cm: -4.1 %
also cold ceiling, x=1 cm: -4.3 %
also thermal diffusion, x=1 cm: -10.6 %
parabola + ceiling, x=5 cm: -7.6 %
also cold ceiling, x=5 cm: -7.6 %
also thermal diffusion, x=5 cm: -18.4 %
thermal diffusion factor used = 1.0
wall velocity k at sticking 0.01 = 102 cm/s
finite sticking vs perfect absorption in the same channel, x=1 cm: -4.1 %
finite sticking vs perfect absorption in the same channel, x=5 cm: -2.2 %
edge length sqrt(D/shear) = 0.0913 cm
streamwise diffusion, x=0.009 cm: +29.1 %
streamwise diffusion, x=0.091 cm: +1.0 %
streamwise diffusion, x=0.913 cm: -1.0 %
streamwise diffusion, x=5.000 cm: -0.3 %
streamwise diffusion, total to 5 cm: +0.7 %
mean-temperature Reynolds number = 57
mean-temperature Rayleigh number = 450
Gr/Re^2 = 0.20
ALL CHECKS PASSED
```
